\section*{A uniaxial macrospin in the frame of a circular microwave field, part 2}

A uniformly magnetized single-domain particle, with magnetization $M_s\mathbf m$, $|\mathbf m|=1$, and easy axis $\hat{\mathbf z}$, is driven by a microwave field $\mathbf b(t)=b(\cos\omega t,\ \sin\omega t,\ 0)$, $b>0$, rotating at angular frequency $\omega$. The question is how far this rotation acts like a static axial field, and what it does to stability and reversal. The anisotropy energy density is $-Km_z^2$ with $K>0$, $B_K=2K/M_s$, and $B_0$ is the static field along $\hat{\mathbf z}$. All fields, and energy densities divided by $M_s$, are in tesla. Subscripts on the energies $e$ and $g$ denote partial derivatives.

In the laboratory the motion obeys the Landau--Lifshitz--Gilbert equation, with $\alpha$ the damping constant and $\mathbf B_{\rm eff}=\mathbf b(t)+(B_0+B_Km_z)\hat{\mathbf z}$:
\begin{equation}
\dot{\mathbf m}=-\gamma\,\mathbf m\times\mathbf B_{\rm eff}+\alpha\,\mathbf m\times\dot{\mathbf m},
\qquad \gamma>0 .
\label{eq:llg}
\end{equation}
Damping thus acts on the velocity relative to the laboratory, where the crystal is at rest.

Let $\mathbf n$ be the unit magnetization in the frame turning with the drive, whose $\hat{\mathbf x}$ axis lies along the microwave field. The actual field expressed along these axes is
\begin{equation}
\mathbf B_{\rm eff}=R\,\mathbf B_1,\qquad
\mathbf B_1=b\,\hat{\mathbf x}+(B_0+B_Kn_z)\hat{\mathbf z},
\label{eq:b1}
\end{equation}
where $R$ is the rotation by $\omega t$ about $\hat{\mathbf z}$ and $\mathbf m=R\,\mathbf n$. The equation of motion becomes
\begin{align}
\dot{\mathbf n}&=-\gamma\,\mathbf n\times\mathbf B_{\rm rot}
+\alpha\,\mathbf n\times\dot{\mathbf n}
+\alpha\omega\,\mathbf n\times(\hat{\mathbf z}\times\mathbf n),
\label{eq:result}\\
\mathbf B_{\rm rot}&=b\,\hat{\mathbf x}+\left(B_0-\frac{\omega}{\gamma}+B_Kn_z\right)\hat{\mathbf z}.
\label{eq:brot}
\end{align}
The rotation therefore adds the static field $-(\omega/\gamma)\hat{\mathbf z}$ and, with damping, a last torque that no static field or static energy can produce.

\subsection{Symbols and results carried over}

The unit magnetization in the frame of the drive is $\mathbf n$, with polar angle $\theta$ from the easy axis and azimuth $\psi$ from the microwave field. The anisotropy field is $B_K$, the static axial field $B_0$, the drive amplitude $b$, the damping constant $\alpha$, and $\omega>0$ is the sense of natural precession about $+\hat{\mathbf z}$. The total axial field, apart from anisotropy, is written
\begin{equation}
B_\parallel=B_0-\frac{\omega}{\gamma}.
\end{equation}
The energy in the rotating frame and the actual energy, both divided by $M_s$, are
\begin{equation}
g=-\frac{B_K}{2}\cos^2\theta-B_\parallel\cos\theta-b\sin\theta\cos\psi,\qquad
e=g-\frac{\omega}{\gamma}\cos\theta .
\label{eq:ge}
\end{equation}
The equations of motion are
\begin{equation}
\sin\theta\,\dot\psi=\gamma g_\theta+\alpha\dot\theta,\qquad
\dot\theta=-\frac{\gamma g_\psi}{\sin\theta}-\alpha\sin\theta\,(\dot\psi+\omega).
\label{eq:motion}
\end{equation}

\subsection{Locked states and the shifted astroid}

A state that turns rigidly with the drive has $\dot\theta=\dot\psi=0$. Since $g_\psi=b\sin\theta\sin\psi$, the second equation of (\ref{eq:motion}) gives
\begin{equation}
\sin\psi=-\frac{\alpha\omega}{\gamma b}\sin\theta .
\label{eq:lag-angle}
\end{equation}
The magnetization is displaced from the line of the drive so that the microwave torque balances the damping torque. No locked state exists at a given $\theta$ if the right side exceeds one in magnitude. The first equation requires $g_\theta=0$:
\begin{equation}
(B_K\cos\theta+B_\parallel)\sin\theta=b\cos\theta\cos\psi .
\label{eq:polar}
\end{equation}

Let $\alpha$ be small enough that $\cos\psi=\pm1$ to leading order. The upper minimum of $g$ lies at $\psi=0$ and $0<\theta<\pi/2$, where (\ref{eq:polar}) becomes
\begin{equation}
B_\parallel=b\cot\theta-B_K\cos\theta .
\label{eq:branch}
\end{equation}
Differentiating $g_\theta=B_K\sin\theta\cos\theta+B_\parallel\sin\theta-b\cos\theta$ and removing $B_\parallel$ by (\ref{eq:branch}) gives the polar curvature
\begin{align}
g_{\theta\theta}&=B_K(\cos^2\theta-\sin^2\theta)+B_\parallel\cos\theta+b\sin\theta\nonumber\\
&=-B_K\sin^2\theta+b\,\frac{\cos^2\theta+\sin^2\theta}{\sin\theta}
=\frac{b}{\sin\theta}-B_K\sin^2\theta .
\label{eq:curv}
\end{align}
The azimuthal curvature, $g_{\psi\psi}/\sin^2\theta=b/\sin\theta$, is positive. The minimum therefore disappears when (\ref{eq:curv}) vanishes, at
\begin{equation}
\sin^3\theta_c=\frac{b}{B_K},\qquad b<B_K .
\end{equation}
Substituting $b=B_K\sin^3\theta_c$ in (\ref{eq:branch}) gives $B_\parallel=B_K\cos\theta_c(\sin^2\theta_c-1)=-B_K\cos^3\theta_c$. With $\sin^2\theta_c+\cos^2\theta_c=1$, this is the Stoner--Wohlfarth astroid in the shifted field,
\begin{equation}
b^{2/3}+\left|B_0-\frac{\omega}{\gamma}\right|^{2/3}=B_K^{2/3}.
\label{eq:astroid}
\end{equation}
Solved for the field at which the upper minimum is lost,
\begin{equation}
B_{0,c}=\frac{\omega}{\gamma}-\left(B_K^{2/3}-b^{2/3}\right)^{3/2}.
\label{eq:edge}
\end{equation}
At fixed $b$, the rotation displaces this edge by $\omega/\gamma$ relative to a static transverse field of the same amplitude. A positive $\omega$ reduces the reversed field needed to remove the minimum, until at $\omega/\gamma=(B_K^{2/3}-b^{2/3})^{3/2}$ none is needed.

\subsection{Which locked states attract}

For a static magnet, damping leads to minima of the energy. Here it acts on motion relative to the laboratory, so a minimum of $g$ must be examined separately. Let $\mathbf u=\dot{\mathbf n}+\omega\hat{\mathbf z}\times\mathbf n$ be the laboratory velocity along the rotating axes, and $\mathbf B_1$ the actual field along these axes, without the $\omega/\gamma$ term. Then $\mathbf u=-\gamma\mathbf n\times\mathbf B_1+\alpha\mathbf n\times\mathbf u$. Taking the cross product with $\mathbf n$, and using $\mathbf n\times(\mathbf n\times\mathbf u)=-\mathbf u$ because $\mathbf n\cdot\mathbf u=0$, gives $\mathbf n\times\mathbf u=-\gamma\mathbf n\times(\mathbf n\times\mathbf B_1)-\alpha\mathbf u$. Substitution in the first relation yields
\begin{equation}
\dot{\mathbf n}=-\frac{\gamma}{1+\alpha^2}\left[\mathbf n\times\mathbf B_1+\alpha\,\mathbf n\times(\mathbf n\times\mathbf B_1)\right]-\omega\,\hat{\mathbf z}\times\mathbf n .
\label{eq:explicit}
\end{equation}
The damping term points down the gradient of $e$, not of $g$.

Near a locked state the linearized motion has two eigenvalues. Both have negative real parts if the trace of the linear system is negative and its determinant positive. The trace is easiest in the coordinates $u=\cos\theta$ and $\psi$. With $\mathbf B_1=-\nabla e$ and $e_\theta=-\sin\theta\,e_u$, equation (\ref{eq:explicit}) reads
\begin{align}
\dot u&=\frac{\gamma}{1+\alpha^2}\left[e_\psi-\alpha(1-u^2)e_u\right],\\
\dot\psi&=\frac{\gamma}{1+\alpha^2}\left[-e_u-\frac{\alpha e_\psi}{1-u^2}\right]-\omega .
\end{align}
In the sum $\partial_u\dot u+\partial_\psi\dot\psi$ the mixed derivatives $e_{u\psi}$ cancel and $\omega$ drops out. What remains is the Laplacian on the unit sphere:
\begin{equation}
\text{trace}=-\frac{\alpha\gamma}{1+\alpha^2}\,T,\qquad
T=\partial_u\!\left[(1-u^2)e_u\right]+\frac{e_{\psi\psi}}{1-u^2}=\nabla^2e .
\label{eq:trace}
\end{equation}
For $e=-B_Ku^2/2-B_0u$ the first term is $\partial_u[(1-u^2)(-B_Ku-B_0)]=B_K(3u^2-1)+2B_0u$. In particular $\nabla^2n_z=-2n_z$, and since no axis of the sphere is special, $\nabla^2n_x=-2n_x$. Therefore
\begin{equation}
T=B_K(3n_z^2-1)+2B_0n_z+2b\,n_x=\nabla^2g+\frac{2\omega}{\gamma}n_z ,
\label{eq:T}
\end{equation}
where the second form follows from $e=g-(\omega/\gamma)n_z$.

To leading order in $\alpha$ the determinant follows from the undamped equations. Small displacements obey $\delta\dot\theta=-\gamma g_{\psi\psi}\delta\psi/\sin\theta$ and $\delta\dot\psi=\gamma g_{\theta\theta}\delta\theta/\sin\theta$, so the determinant is $\gamma^2g_{\theta\theta}g_{\psi\psi}/\sin^2\theta$. It is positive at a minimum and at a maximum of $g$, and negative at a saddle. For small $\alpha$, the sign of $T$ then decides between attraction and repulsion.

At a minimum $\nabla^2g>0$. If $\omega n_z>0$, equation (\ref{eq:T}) gives $T>0$, and the minimum attracts. For the upper state and $\omega>0$, the astroid is thus the stability edge to leading order in $\alpha$. By (\ref{eq:lag-angle}), the quantity that must be small is $\alpha\omega\sin\theta_c/(\gamma b)$, so the statement fails for a weak drive at fixed $\alpha$: for $B_K=1.5$~T, $\alpha=0.02$, 25~GHz and $b=2$~mT the locked state changes continuously with $B_0$ and has no such edge. If $\omega n_z<0$, a minimum can become unstable before the astroid is reached. At a maximum $\nabla^2g<0$, but the maximum attracts if $2\omega n_z/\gamma$ exceeds $|\nabla^2g|$. A magnet can then leave the lost minimum and lock to the maximum without reversing.

The limit $b\to0$ shows the distinction plainly. At $n_z=1$, equation (\ref{eq:T}) gives $T=2(B_K+B_0)$, independent of $\omega$. The upper state attracts as long as $B_0>-B_K$, as it must when the drive is negligible. Yet for $\omega>\gamma(B_K+B_0)$, above the resonance frequency, the same state is a maximum of $g$. A real static field $-\omega/\gamma$ would reverse the magnet; a vanishing microwave field with the same $\omega/\gamma$ does not.

\subsection{Worked example}

Take $B_K=1.5$~T, $b=0.1$~T and $\alpha=0.02$, with the free-electron value $\gamma=176.086$~rad\,ns$^{-1}$\,T$^{-1}$. At 10~GHz,
\begin{equation}
\frac{\omega}{\gamma}=\frac{2\pi\times10}{176.086}\ \text{T}=0.357\ \text{T},
\end{equation}
or 284~kA/m as a magnetic field strength. Each gigahertz contributes 35.7~mT. The edge lies at $\sin\theta_c=(0.1/1.5)^{1/3}$, hence $\theta_c=23.9^\circ$ and $\cos\theta_c=0.914$. The static edge is $-1.5\times0.9141^3=-1.146$~T, and (\ref{eq:edge}) gives $-1.146+0.357=-0.789$~T at 10~GHz. At 25~GHz the equivalent field is 0.892~T and the edge is $-0.254$~T.

The laboratory equation was integrated by the fourth-order Runge--Kutta method with a step of 0.5~ps. Each run began at the upper minimum of $g$, 0.1~T before the edge. The field $B_0$ was lowered at 5~mT/ns to 20~mT past the edge and held there for 30~ns. Departure was recorded when $n_z$ first fell below 0.6.

\begin{center}
\begin{tabular}{cccc}
$f$ (GHz) & edge (T) & departure (T) & final $n_z$\\
0 & $-1.146$ & $-1.147$ & $-0.999$\\
10 & $-0.789$ & $-0.791$ & $-0.999$\\
25 & $-0.254$ & $-0.256$ & $+0.710$
\end{tabular}
\end{center}

The departures follow the astroid to within 3~mT. Relative to the static run they are displaced by 0.357~T and 0.891~T, against $\omega/\gamma=0.357$~T and 0.892~T. The astroid holds for an infinitely slow ramp and to leading order in $\alpha$; how the small excess past each edge divides between these two approximations was not examined.

The final states differ, although the three runs have the same $B_\parallel(t)$, the same $b$, the same $\alpha$ and the same starting direction in the rotating frame. By (\ref{eq:result}), the extra torque $\alpha\omega\,\mathbf n\times(\hat{\mathbf z}\times\mathbf n)$ is all that distinguishes them. It prevents reversal at 25~GHz.

The trace explains where that run ends. Solving (\ref{eq:lag-angle}) and (\ref{eq:polar}) numerically at the held field $B_0=-0.2737$~T gives a locked state at the maximum of $g$, with $\mathbf n=(-0.698,-0.088,0.710)$. Equation (\ref{eq:T}) then gives
\begin{equation}
T=0.771-0.389-0.140=0.242\ \text{T},
\end{equation}
the terms being those of $B_K$, $B_0$ and $b$. The state attracts, and small oscillations about it decay at $\alpha\gamma T/[2(1+\alpha^2)]=0.43$~ns$^{-1}$. At 10~GHz and the held field $-0.8089$~T, the corresponding state has $T=-0.521$~T, and oscillations grow at 0.92~ns$^{-1}$. The magnet cannot settle there. That it goes on to reverse is a result of the integration, since the linear analysis does not exclude a sustained oscillation.

\subsection{Comparison with a recording grain}

The parameters are rough typical values for a grain of a CoCrPt-type perpendicular recording medium under microwave-assisted writing, with $M_s=600$~kA/m, a diameter of 8~nm and a height of 12~nm. The drive of 0.1~T is a strong one, and the ramp is much slower than a write-field reversal, which takes of the order of a nanosecond. The edge (\ref{eq:edge}) therefore describes slow changes of field at zero temperature. Temperature is one omission. For $b=0$ and $-B_K<B_0<0$, the maximum of $e$ at $n_z=|B_0|/B_K$ lies above the upper state by $(B_K-|B_0|)^2/(2B_K)$. With grain volume $V$ and $K=M_sB_K/2$, the barrier is $KV(1-|B_0|/B_K)^2$. Here $KV=1.69$~eV, or $65.5\,k_BT$ at 300~K. Taking $\gamma B_K/2\pi=42$~ns$^{-1}$ as a rough attempt rate and asking for about one escape in 1~ns gives
\begin{equation}
|B_0|=1.5\left(1-\sqrt{\frac{\ln42}{65.5}}\right)\text{T}=1.14\ \text{T}.
\end{equation}
This would mean that thermal activation without any drive lowers the reversal field by about 0.4~T from 1.5~T. For a pulse of 1~ns the estimate fails, because the attempt rate is too high. For $b=0$ precession leaves $n_z$ unchanged, so escape relies on damping and on the thermal torques that accompany it, and for $\alpha=0.02$ the attempt rate is well below the precession rate assumed here. The mean escape time at 1.14~T is then some tens of nanoseconds. Even at $|B_0|=B_K=1.5$~T, where the barrier is gone, (\ref{eq:T}) with $b=0$ and $n_z=1$ gives $T=0$. A small tilt $\theta$ then does not grow exponentially, but only at the slow rate $\dot\theta\approx\alpha\gamma B_K\theta^3/2$. Without a drive, and with the field along the axis, this grain therefore typically needs more than 1.5~T to reverse within 1~ns. Thermal activation brings the field typically needed below $B_K$ only for longer pulses. The driven grain needs a separate calculation, because with damping its stationary distribution is not in general a Boltzmann distribution in $g$.

Three other effects can be sized. Six parallel neighbours at a pitch of 9~nm, each represented by two point poles at the centres of its end faces, produce about 0.17~T at the centre of the grain, opposite to their magnetization. This is only part of the stray field: spreading the poles over the end faces gives 0.18~T for these six, and all the other grains of a uniformly magnetized hexagonal array together give about 0.42~T. If the drive is linearly polarized with amplitude $2b$, its counter-rotating half sees the axial field $B_K+B_0+\omega/\gamma$ near the upper state. At the 10~GHz edge it adds a tilt of about $0.1/(1.5-0.789+0.357)=0.094$~rad, compared with $\theta_c=0.42$~rad. For an exchange stiffness $A=10$~pJ/m, a non-uniform mode with half a wavelength along the height $h$ costs an exchange field $2A(\pi/h)^2/M_s=2.3$~T. This exceeds $B_K$ and supports the single-domain description for this grain, though it does not prove it for every stage of reversal.

For a grain initially along $+\hat{\mathbf z}$, raising the frequency at fixed $b$ moves the edge to a smaller reversed field, as long as the edge lies at negative $B_0$ (in the example, below about 32~GHz). This helps writing only while the magnet, once past the edge, goes on to reverse. It can instead lock to the upper maximum, or keep oscillating about that maximum when it repels. In the example, with a slow ramp held 20~mT past the edge for 30~ns, the magnet reverses at 10 and 13~GHz, is still oscillating with $n_z>0$ at 15 to 19~GHz, and is locked at 23 and 25~GHz. Field reversals within a nanosecond were not examined.
